# Green-Kubo conductivity of silica and the freedom in the heat current: a numerical check

```python
"""
Result under test: if J' = J + dP/dt, where P has finite variance and changes
continuously by the time integral of dP/dt, J and J' give the same Green-Kubo
thermal conductivity although their autocorrelations differ.

Model: periodic Si-O strand, displacements u, velocities v, nearest-neighbour
springs, static network springs, and random velocity reversals at rate gamma.
J is the sum of bond energy flows times the spacing; P is the energy dipole
made by moving bond energy from equal sharing to the Si atoms.
A quadratic observable x^T A x, x=(u,v), is represented by its matrix A.
Internal units: atomic mass unit, nm, ps, K.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import block_diag, cholesky, expm

energy_unit = sc.atomic_mass * 1e6               # J
kB = sc.k / energy_unit
kappa_unit = energy_unit * 1e21                  # W/(m K)
eV = sc.e / energy_unit
T = 300.0
kT = kB * T
mass_si, mass_o = 28.0, 16.0
spacing, area = 0.155, 0.20                      # nm, nm^2
bond_si, pin_si = 300.0, 30.0                    # N/m
bond = bond_si * 1e-18 / energy_unit
pin = pin_si * 1e-18 / energy_unit
gamma = 10.0                                     # reversals per ps
dt = 0.00025                                     # ps


def make_chain(n, m1, m2, pinning):
    mass = np.tile([m1, m2], n // 2)
    one = np.eye(n)
    stiff = (2 * bond + pinning) * one
    stiff -= bond * (np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0))
    drift = np.block([[np.zeros((n, n)), one],
                      [-stiff / mass[:, None], np.zeros((n, n))]])
    cov_u = kT * np.linalg.pinv(stiff, rcond=1e-10, hermitian=True)
    cov = block_diag(cov_u, np.diag(kT / mass))
    # mean decay of products of velocities under independent sign reversals
    damp = np.zeros((2 * n, 2 * n))
    damp[:n, n:] = 2 * gamma
    damp[n:, :n] = 2 * gamma
    damp[n:, n:] = 4 * gamma * (1 - one)
    return dict(n=n, mass=mass, stiff=stiff, drift=drift, cov=cov,
                damp=damp, pin=pinning,
                norm=n * spacing * area * kB * T**2)


def generator(A, chain):
    G = A @ chain["drift"]
    return G + np.swapaxes(G, -1, -2) - chain["damp"] * A


def product(p, q):
    return 0.5 * (np.outer(p, q) + np.outer(q, p))


def energy_and_flow(chain, share_on_o):
    """Site energies, bond flows, bond energies and right-atom shares."""
    n = chain["n"]
    basis = np.eye(2 * n)
    u, v = basis[:n], basis[n:]
    share = np.tile([share_on_o, 1 - share_on_o], n // 2)
    U, flow = [], []
    for i in range(n):
        r = (i + 1) % n
        stretch = u[r] - u[i]
        U.append(0.5 * bond * product(stretch, stretch))
        flow.append(-bond * product(stretch,
                                    share[i] * v[i] + (1 - share[i]) * v[r]))
    site = []
    for i in range(n):
        site.append(0.5 * chain["mass"][i] * product(v[i], v[i])
                    + 0.5 * chain["pin"] * product(u[i], u[i])
                    + (1 - share[i]) * U[i] + share[i - 1] * U[i - 1])
    return np.array(site), np.array(flow), np.array(U), share


def correlations(chain, forms, t_max):
    """c[t,a,b] = covariance of form a at time t with form b at time 0."""
    A = np.array(forms)
    cov = chain["cov"]
    weights = np.array([2 * cov @ f @ cov for f in forms])
    weights = weights.reshape(len(forms), -1).T
    steps = int(round(t_max / dt))
    c = np.empty((steps + 1, len(forms), len(forms)))
    for s in range(steps + 1):
        c[s] = A.reshape(len(forms), -1) @ weights
        k1 = generator(A, chain)
        k2 = generator(A + 0.5 * dt * k1, chain)
        k3 = generator(A + 0.5 * dt * k2, chain)
        k4 = generator(A + dt * k3, chain)
        A = A + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return np.arange(steps + 1) * dt, c


def current_forms(chain):
    _, flow_equal, U, _ = energy_and_flow(chain, 0.5)
    _, flow_si, _, share = energy_and_flow(chain, 0.0)
    J = spacing * flow_equal.sum(axis=0)
    J_new = spacing * flow_si.sum(axis=0)
    P = spacing * np.tensordot(share - 0.5, U, axes=1)
    return J, J_new, P


def integral(t, y):
    return CubicSpline(t, y).antiderivative()(t)


# Local energy conservation, and the current difference as a time derivative
main = make_chain(24, mass_si, mass_o, pin)
for fraction in (0.0, 0.3, 0.5, 1.0):
    site, flow, _, _ = energy_and_flow(main, fraction)
    rate = generator(site, main)
    balance = np.roll(flow, 1, axis=0) - flow
    assert np.allclose(rate, balance, rtol=1e-10, atol=1e-7 * bond)
J, J_new, P = current_forms(main)
assert np.allclose(J_new - J, generator(P, main), rtol=1e-10, atol=1e-7 * bond)

# Solver against the analytic conductivity of a monatomic free ring
mono = make_chain(12, 22.0, 22.0, 0.0)
t_m, c_m = correlations(mono, [current_forms(mono)[0]], 1.0)
kappa_mono = integral(t_m, c_m[:, 0, 0])[-1] / mono["norm"] * kappa_unit
kappa_mono_formula = (spacing * bond * kB * (1 - 2 / 12)
                      / (4 * 22.0 * gamma * area) * kappa_unit)
assert abs(kappa_mono / kappa_mono_formula - 1) < 1e-4

# Main calculation
t, raw = correlations(main, [J, J_new, P], 2.0)
c = raw / main["norm"] * kappa_unit
C, C_new, Phi = c[:, 0, 0], c[:, 1, 1], c[:, 2, 2]
run, run_new = integral(t, C), integral(t, C_new)
kappa, kappa_new = run[-1], run_new[-1]
assert kappa > 0 and abs(kappa_new / kappa - 1) < 1e-4
ratio_formula = 4 * mass_si / (mass_si + mass_o)
assert abs(C_new[0] / C[0] / ratio_formula - 1) < 1e-8

# Finite-time boundary terms; spline differentiation limits the tolerance
P_J, J_P = c[:, 2, 0], c[:, 0, 2]
Phi_rate = CubicSpline(t, Phi)(t, 1)
boundary = P_J - J_P - Phi_rate
difference = run_new - run
assert np.max(np.abs(difference)) > 0.01 * kappa
assert np.max(np.abs(difference - boundary)) < 2e-3 * np.max(np.abs(difference))

# Einstein-Helfand values and the root-mean-square inequality
late = slice(20, None)
einstein = integral(t, run)[late] / t[late]
einstein_new = integral(t, run_new)[late] / t[late]
gap = np.abs(np.sqrt(einstein_new) - np.sqrt(einstein))
limit = np.sqrt((Phi[0] - Phi[late]) / t[late])
assert np.all(gap <= limit + 1e-6)

# Size dependence
small = make_chain(16, mass_si, mass_o, pin)
small_forms = current_forms(small)
t_s, raw_s = correlations(small, small_forms, 2.0)
kappa_small = integral(t_s, raw_s[:, 0, 0])[-1] / small["norm"] * kappa_unit
Phi_small = raw_s[0, 2, 2] / small["norm"] * kappa_unit
assert abs(kappa_small / kappa - 1) < 0.03
assert abs(Phi_small / Phi[0] - 1) < 0.03

# Independent stochastic trajectories with actual velocity reversals
rng = np.random.default_rng(12)
copies, h = 20000, 0.001
x = rng.standard_normal((copies, 32)) @ cholesky(small["cov"], lower=False)
half = expm(0.5 * h * small["drift"]).T
flip_probability = 0.5 * (1 - np.exp(-2 * gamma * h))
start = [np.sum((x @ f) * x, axis=1) for f in small_forms[:2]]
worst_sigma = 0.0
for step in range(1, 61):
    x = x @ half
    x[:, 16:] *= np.where(rng.random((copies, 16)) < flip_probability, -1, 1)
    x = x @ half
    if step in (5, 20, 60):
        for a in range(2):
            sample = np.sum((x @ small_forms[a]) * x, axis=1) * start[a]
            error = sample.std() / np.sqrt(copies)
            expected = raw_s[int(round(step * h / dt)), a, a]
            worst_sigma = max(worst_sigma, abs(sample.mean() - expected) / error)
assert worst_sigma < 5

# Reference energy on Si: displacement of finite variance versus free drift.
# The drift is diffusion of the centre of mass, which occurs here because the
# velocity reversals do not conserve momentum.
reference = 1.0 * eV


def reference_current(chain):
    n = chain["n"]
    b = np.tile([reference, 0.0], n // 2)
    damped = chain["drift"].copy()
    damped[n:, n:] -= 2 * gamma * np.eye(n)
    step = expm(damped * 0.0005)
    y = np.r_[np.zeros(n), kT * b / chain["mass"]]
    times = np.arange(6001) * 0.0005
    values = np.empty(6001)
    for s in range(6001):
        values[s] = b @ y[n:]
        y = step @ y
    values *= kappa_unit / chain["norm"]
    return values[0], integral(times, values)[-1]


free = make_chain(24, mass_si, mass_o, 0.0)
ref_zero, ref_bound = reference_current(main)
_, ref_free = reference_current(free)
ref_formula = ((12 * reference)**2 * kT / (2 * gamma * free["mass"].sum())
               / free["norm"] * kappa_unit)
assert abs(ref_bound) < 1e-4 * ref_free
assert abs(ref_free / ref_formula - 1) < 1e-4

# Undamped bounded P = cos(omega t + phase), averaged over phase
omega = 2 * np.pi
phase = np.arange(32) * 2 * np.pi / 32
t_o = np.linspace(0, 50.5, 10101)
p_rate = -omega * np.sin(omega * t_o[:, None] + phase)
osc_run = integral(t_o, (p_rate * p_rate[0]).mean(axis=1))
osc_amplitude = np.max(np.abs(osc_run[-400:]))
osc_average = integral(t_o, osc_run)[-1] / t_o[-1]
assert osc_amplitude > 0.4 * omega
assert 0 < osc_average <= 1 / t_o[-1] + 1e-5

# Effects outside the model, for the same numerical example
root_m = np.sqrt(main["mass"])
omega2 = np.linalg.eigvalsh(main["stiff"] / np.outer(root_m, root_m))
quantum = sc.hbar * np.sqrt(omega2) * 1e12 / (sc.k * T)
heat_ratio = np.mean((quantum / 2 / np.sinh(quantum / 2))**2)
cov = main["cov"]
strain = np.sqrt(cov[0, 0] + cov[1, 1] - 2 * cov[0, 1]) / spacing
t_f, raw_f = correlations(free, [current_forms(free)[0]], 2.0)
kappa_free = integral(t_f, raw_f[:, 0, 0])[-1] / free["norm"] * kappa_unit
index, photon_path = 1.5, 10e-6
radiation = 16 / 3 * index**2 * sc.sigma * T**3 * photon_path
barrier, hop, attempt = 4.5, 0.3e-9, 1e13


def hopping_kappa(temp):
    diffusion = attempt * hop**2 / 6 * np.exp(-barrier * sc.e / (sc.k * temp))
    density = 1 / (spacing * area * 1e-27)
    return density * sc.e**2 * diffusion / (sc.k * temp**2)


print(f"temperature: {T:.0f} K; atoms in ring: {main['n']}")
print(f"masses Si, O: {mass_si:.0f}, {mass_o:.0f} u")
print(f"spacing: {spacing:.3f} nm; strand area: {area:.2f} nm^2")
print(f"bond, network springs: {bond_si:.0f}, {pin_si:.0f} N/m")
print(f"velocity reversal rate: {gamma:.0f} per ps")
print("C = autocorrelation/(V kB T^2), in W/(m K ps)")
print("R = running Green-Kubo integral, in W/(m K)")
print("time(fs)  C equal   C on-Si   R equal   R on-Si")
for fs in (0, 5, 10, 20, 50, 100, 200, 500, 2000):
    i = int(round(fs * 1e-3 / dt))
    print(f"{fs:5d} {C[i]:10.4f} {C_new[i]:10.4f}"
          f" {run[i]:9.5f} {run_new[i]:9.5f}")
print(f"C(0) ratio on-Si/equal: {C_new[0] / C[0]:.4f}")
print(f"C(0) ratio from masses: {ratio_formula:.4f}")
print(f"kappa equal sharing: {kappa:.5f} W/(m K)")
print(f"kappa bond energy on Si: {kappa_new:.5f} W/(m K)")
print(f"relative kappa difference: {abs(kappa_new / kappa - 1):.1e}")
i = int(round(0.010 / dt))
print("boundary terms at 10 fs, in W/(m K):")
print(f"  <P(t)J(0)>: {P_J[i]:.5f}")
print(f"  -<J(t)P(0)>: {-J_P[i]:.5f}")
print(f"  -dPhi/dt: {-Phi_rate[i]:.5f}")
print(f"  sum: {boundary[i]:.5f}; R difference: {difference[i]:.5f}")
print(f"Phi(0)/(V kB T^2): {Phi[0]:.6f} W ps/(m K)")
print("Einstein values in W/(m K); gap, bound in their square root")
for ps in (0.1, 0.5, 2.0):
    i = int(round(ps / dt)) - 20
    print(f"  {ps:.1f} ps: {einstein[i]:.5f}, {einstein_new[i]:.5f};"
          f" {gap[i]:.5f}, {limit[i]:.5f}")
print(f"kappa, 16-atom ring: {kappa_small:.5f} W/(m K)")
print(f"Phi(0)/(V kB T^2), 16 atoms: {Phi_small:.6f} W ps/(m K)")
print(f"monatomic test, computed: {kappa_mono:.5f} W/(m K)")
print(f"monatomic test, formula: {kappa_mono_formula:.5f} W/(m K)")
print(f"largest trajectory deviation: {worst_sigma:.2f} standard errors")
print(f"reference energy on Si: {reference / eV:.1f} eV")
print(f"its added C(0): {ref_zero:.4f} W/(m K ps)")
print(f"its added kappa, bound atoms: {ref_bound:.1e} W/(m K)")
print(f"its added kappa, free drift: {ref_free:.5f} W/(m K)")
print(f"free-drift formula: {ref_formula:.5f} W/(m K)")
print(f"undamped unit P, 1 THz: late |R| max {osc_amplitude:.4f} per ps")
print(f"  time average to {t_o[-1]:.1f} ps: {osc_average:.5f} per ps")
print(f"largest hbar omega/(kB T): {quantum.max():.2f}")
print(f"quantum/classical heat capacity: {heat_ratio:.3f}")
print(f"classical rms bond stretch/spacing: {100 * strain:.2f} percent")
print(f"kappa without network springs: {kappa_free:.5f} W/(m K)")
print(f"rough photon path: {photon_path * 1e6:.0f} um; index: {index:.1f}")
print(f"rough radiative kappa: {radiation:.1e} W/(m K)")
print(f"rough independent hop: {barrier:.1f} eV, {hop * 1e9:.1f} nm, {attempt:.0e} per s")
for temp in (300, 1300, 3000):
    print(f"  hopping kappa at {temp} K: {hopping_kappa(temp):.1e} W/(m K)")
print("no test failed")
```

Running it gives:

```
temperature: 300 K; atoms in ring: 24
masses Si, O: 28, 16 u
spacing: 0.155 nm; strand area: 0.20 nm^2
bond, network springs: 300, 30 N/m
velocity reversal rate: 10 per ps
C = autocorrelation/(V kB T^2), in W/(m K ps)
R = running Green-Kubo integral, in W/(m K)
time(fs)  C equal   C on-Si   R equal   R on-Si
    0    34.6260    88.1390   0.00000   0.00000
    5    30.2919    50.8544   0.16294   0.36745
   10    25.2361     1.5715   0.30170   0.48839
   20    17.7276    21.5497   0.51298   0.49809
   50     6.7101    17.5847   0.83899   0.85388
  100     2.9091     4.2215   1.04460   1.04588
  200     0.3439     0.0493   1.18882   1.19014
  500     0.0014     0.0020   1.20840   1.20840
 2000     0.0000     0.0000   1.20845   1.20845
C(0) ratio on-Si/equal: 2.5455
C(0) ratio from masses: 2.5455
kappa equal sharing: 1.20845 W/(m K)
kappa bond energy on Si: 1.20845 W/(m K)
relative kappa difference: 1.9e-10
boundary terms at 10 fs, in W/(m K):
  <P(t)J(0)>: 0.04580
  -<J(t)P(0)>: 0.04580
  -dPhi/dt: 0.09510
  sum: 0.18670; R difference: 0.18670
Phi(0)/(V kB T^2): 0.000929 W ps/(m K)
Einstein values in W/(m K); gap, bound in their square root
  0.1 ps: 0.74603, 0.77648; 0.01745, 0.09562
  0.5 ps: 1.09995, 1.10593; 0.00284, 0.04311
  2.0 ps: 1.18132, 1.18282; 0.00069, 0.02156
kappa, 16-atom ring: 1.19465 W/(m K)
Phi(0)/(V kB T^2), 16 atoms: 0.000924 W ps/(m K)
monatomic test, computed: 1.83060 W/(m K)
monatomic test, formula: 1.83060 W/(m K)
largest trajectory deviation: 0.83 standard errors
reference energy on Si: 1.0 eV
its added C(0): 29.6825 W/(m K ps)
its added kappa, bound atoms: 7.5e-09 W/(m K)
its added kappa, free drift: 0.94444 W/(m K)
free-drift formula: 0.94444 W/(m K)
undamped unit P, 1 THz: late |R| max 3.1416 per ps
  time average to 50.5 ps: 0.01980 per ps
largest hbar omega/(kB T): 4.86
quantum/classical heat capacity: 0.489
classical rms bond stretch/spacing: 2.20 percent
kappa without network springs: 1.61627 W/(m K)
rough photon path: 10 um; index: 1.5
rough radiative kappa: 1.8e-04 W/(m K)
rough independent hop: 4.5 eV, 0.3 nm, 1e+13 per s
  hopping kappa at 300 K: 2.5e-74 W/(m K)
  hopping kappa at 1300 K: 1.9e-17 W/(m K)
  hopping kappa at 3000 K: 2.8e-08 W/(m K)
no test failed
```
